# Decay of Thin Silicon Oxide Through Random Voids in Vacuum: a numerical check

```python
"""
Result under test: an oxide film that decomposes only at void edges keeps the
mean area fraction  X(t) = exp(-pi n v^2 t^2).
n: density of void centres (Poisson pattern, all present at t = 0, zero radius)
v: constant speed of every void edge;  t: time;  r = v t: void radius
Lengths are in nm, times in s, densities in nm^-2 unless a name says otherwise.
Random patterns live on a periodic square, so that there are no borders.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree

rng = np.random.default_rng(20240611)

# ---------- example parameters (round model values) ----------
density_cm2 = 1.0e6
n = density_cm2 * 1e-14
v = 10.0
thickness = 10.0
temperature = 1250.0
spot_side = 1.0e5


def remaining(t):
    return np.exp(-np.pi * n * v**2 * t**2)


def union_area(s, r):
    """Area of the union of two discs of radius r at distance s <= 2r."""
    lens = 2*r*r*np.arccos(s/(2*r)) - 0.5*s*np.sqrt(max(4*r*r - s*s, 0.0))
    return 2*np.pi*r*r - lens


def periodic_distance(a, b, side):
    """All distances between point sets a and b on the periodic square."""
    total = 0.0
    for axis in (0, 1):
        d = np.abs(a[:, None, axis] - b[None, :, axis])
        d = np.minimum(d, side - d)
        total = total + d*d
    return np.sqrt(total)


t_half = np.sqrt(np.log(2)/(np.pi*n))/v
r_half = v*t_half
t_peak = 1/(v*np.sqrt(2*np.pi*n))
t_one_percent = np.sqrt(np.log(100)/(np.pi*n))/v
mean_life = 1/(2*v*np.sqrt(n))

# ---------- random patterns: mean, scatter, slope, mean life ----------
runs, grid = 600, 60
axis_points = (np.arange(grid) + 0.5)*spot_side/grid
gx, gy = np.meshgrid(axis_points, axis_points)
probes = np.column_stack([gx.ravel(), gy.ravel()])
times = t_half*np.array([0.4, 0.7, 1.0, 1.3, 1.6])
fractions = np.empty((runs, len(times)))
mean_distance = np.empty(runs)
for k in range(runs):
    count = rng.poisson(n*spot_side**2)
    centres = rng.random((count, 2))*spot_side
    nearest, _ = cKDTree(centres, boxsize=spot_side).query(probes)
    fractions[k] = [(nearest > v*t).mean() for t in times]
    mean_distance[k] = nearest.mean()
sim_mean = fractions.mean(axis=0)
sim_error = fractions.std(axis=0, ddof=1)/np.sqrt(runs)
# four standard errors of the simulated mean
assert np.all(np.abs(sim_mean - remaining(times)) < 4*sim_error)
slope = np.polyfit(np.log(times), np.log(-np.log(sim_mean)), 1)[0]
assert abs(slope - 2) < 0.03
sim_life = mean_distance.mean()/v
assert abs(sim_life/mean_life - 1) < 0.015
assert abs(quad(remaining, 0, 8*t_half)[0]/mean_life - 1) < 1e-7

variance = quad(lambda s: 2*np.pi*s*(np.exp(-n*union_area(s, r_half))
                                   - remaining(t_half)**2),
                0, 2*r_half)[0]/spot_side**2
scatter = np.sqrt(variance)
sim_scatter = fractions[:, 2].std(ddof=1)
# a standard deviation from 600 runs is itself uncertain by about 3 percent
assert abs(sim_scatter/scatter - 1) < 0.13

# ---------- fixed small number of voids ----------
few = 4
disc_share = np.log(2)/few
offsets = rng.random((200000, few, 2)) - 0.5
sim_few = np.all((offsets**2).sum(axis=2) > disc_share/np.pi, axis=1).mean()
formula_few = (1 - disc_share)**few
assert abs(sim_few - formula_few) < 0.005
assert abs(sim_few - 0.5) > 0.02      # the exponential is not yet reached
spot_count = n*spot_side**2
fixed_count = (1 - np.pi*r_half**2/spot_side**2)**spot_count
log_correction = np.log(fixed_count) + np.log(2)
assert abs(log_correction/(-np.log(2)**2/(2*spot_count)) - 1) < 0.02


# ---------- does the first-arriving edge have a free path? ----------
def blocked_share(speeds, side):
    """Share of points whose first disc is found to cross ground cleared earlier.

    Nine positions per path are sampled, so narrow blockages can be missed.
    """
    centres = rng.random((len(speeds), 2))*side
    points = rng.random((3000, 2))*side
    first = (periodic_distance(points, centres, side)/speeds).argmin(axis=1)
    step = points - centres[first]
    step -= side*np.round(step/side)
    blocked = np.zeros(len(points), bool)
    for part in np.arange(0.1, 0.95, 0.1):
        on_path = np.mod(centres[first] + part*step, side)
        arrival = periodic_distance(on_path, centres, side)/speeds
        blocked |= arrival.argmin(axis=1) != first
    return blocked.mean()


path_side = np.sqrt(300/n)
blocked_equal = blocked_share(np.full(300, v), path_side)
blocked_unequal = blocked_share(np.tile([0.5*v, 1.5*v], 150), path_side)
assert blocked_equal == 0
assert blocked_unequal > 0.001

# ---------- exposed edge length and the fastest loss ----------
big_side = np.sqrt(20000/n)
big_count = rng.poisson(n*big_side**2)
centres = rng.random((big_count, 2))*big_side
angles = rng.random((big_count, 10))*2*np.pi
rim = np.stack([centres[:, None, 0] + r_half*np.cos(angles),
                centres[:, None, 1] + r_half*np.sin(angles)], axis=-1)
rim = np.mod(rim.reshape(-1, 2), big_side)
rim_nearest, _ = cKDTree(centres, boxsize=big_side).query(rim)
exposed = (rim_nearest > r_half*(1 - 1e-7)).mean()
sim_edge = exposed*2*np.pi*r_half*big_count/big_side**2
edge = 2*np.pi*n*r_half*remaining(t_half)
assert abs(sim_edge/edge - 1) < 0.04      # sampling error near 1 percent


def slope_of_fraction(t):
    return remaining(t + 0.5) - remaining(t - 0.5)


assert abs(-slope_of_fraction(t_half)/(v*sim_edge) - 1) < 0.04
found_peak = minimize_scalar(slope_of_fraction, bounds=(1, 3*t_half),
                             method="bounded", options={"xatol": 1e-4}).x
assert abs(found_peak/t_peak - 1) < 1e-3


# ---------- later births, allowed only where oxide remains ----------
def late_exponent(t, birth_rate):
    return np.pi*n*v**2*t**2 + np.pi*birth_rate*v**2*t**3/3


def simulate_late_births(t, birth_rate, side):
    start = rng.poisson(n*side**2)
    late = rng.poisson(birth_rate*t*side**2)
    place = np.vstack([rng.random((start, 2))*side, np.empty((late, 2))])
    born = np.zeros(start + late)
    used = start
    for moment in np.sort(rng.random(late)*t):
        site = rng.random((1, 2))*side
        gap = periodic_distance(site, place[:used], side)[0]
        if np.all(gap > v*(moment - born[:used])):
            place[used], born[used] = site[0], moment
            used += 1
    points = rng.random((2000, 2))*side
    gap = periodic_distance(points, place[:used], side)
    return np.all(gap > v*(t - born[:used]), axis=1).mean()


strong_rate = n/t_half
late_side = np.sqrt(1000/n)
sim_late = np.mean([simulate_late_births(t_half, strong_rate, late_side)
                    for _ in range(10)])
formula_late = np.exp(-late_exponent(t_half, strong_rate))
assert abs(sim_late - formula_late) < 0.02    # standard error near 0.005

# ---------- patterns that are not Poisson ----------
pair_gap = 1000.0
x_pairs = np.exp(-0.5*n*union_area(pair_gap, r_half))
parents = rng.random((rng.poisson(0.5*n*big_side**2), 2))*big_side
turn = rng.random(len(parents))*2*np.pi
partners = parents + pair_gap*np.column_stack([np.cos(turn), np.sin(turn)])
pairs = np.vstack([parents, np.mod(partners, big_side)])
pair_nearest, _ = cKDTree(pairs, boxsize=big_side).query(
    rng.random((200000, 2))*big_side)
sim_pairs = (pair_nearest > r_half).mean()
assert abs(sim_pairs - x_pairs) < 0.018       # standard error near 0.004

cell = 1/np.sqrt(n)
ticks = ((np.arange(1000) + 0.5)/1000 - 0.5)*cell
x_array = (ticks[:, None]**2 + ticks[None, :]**2 > r_half**2).mean()
assert abs(x_array - (1 - np.pi*n*r_half**2)) < 1e-3

# ---------- other neglected effects at the ideal half-time ----------
start_radius = 100.0
x_start = np.exp(-np.pi*n*(start_radius + r_half)**2)
start_nearest, _ = cKDTree(centres, boxsize=big_side).query(
    rng.random((200000, 2))*big_side)
sim_start = (start_nearest > start_radius + r_half).mean()
assert abs(sim_start - x_start) < 0.015

late_share = 0.10
x_late = np.exp(-late_exponent(t_half, late_share*n/t_half))

activation = 3.0
temperature_error = 5.0
k_ev = const.k/const.e
speed_ratio = np.exp(activation/k_ev*(1/temperature
                     - 1/(temperature + temperature_error)))
x_warm = np.exp(-np.pi*n*(v*speed_ratio*t_half)**2)

oxide_density = 2.2                           # g/cm3, rough
oxide_molar_mass = 60.08                      # g/mol
units_cm3 = oxide_density*const.N_A/oxide_molar_mass
units_cm2 = units_cm3*thickness*1e-7
removal_flux = units_cm2*v*edge               # one Si used per SiO2 unit
pressure_torr = 1e-9
gas_temperature = 300.0
o2_mass = 31.998e-3/const.N_A
o2_flux = (pressure_torr*const.torr
           / np.sqrt(2*np.pi*o2_mass*const.k*gas_temperature))*1e-4
oxygen_share = 2*o2_flux*(1 - remaining(t_half))/removal_flux

# ---------- output ----------
print(f"void density n = {density_cm2:.1e} cm^-2")
print(f"edge speed v = {v:.1f} nm/s")
print(f"oxide thickness = {thickness:.1f} nm")
print(f"anneal temperature = {temperature:.0f} K")
print(f"pi n v^2 = {np.pi*n*v**2:.4e} s^-2")
print(f"half-time = {t_half:.1f} s = {t_half/60:.2f} min")
print(f"void radius at half-time = {r_half:.0f} nm")
print(f"time of fastest loss = {t_peak:.1f} s (search: {found_peak:.1f} s)")
print(f"fraction at fastest loss = {remaining(t_peak):.4f}")
print(f"time to 1 percent oxide = {t_one_percent:.0f} s")
print(f"mean life of a point = {mean_life:.1f} s (sim: {sim_life:.1f} s)")
print("time (s), fraction by formula, simulated, standard error:")
for t, s, e in zip(times, sim_mean, sim_error):
    print(f"  {t:6.1f}  {remaining(t):.4f}  {s:.4f}  {e:.4f}")
print(f"simulated slope of ln(-ln X) against ln t = {slope:.3f}")
print(f"edge length per area at half-time = {edge:.3e} nm^-1")
print(f"  simulated = {sim_edge:.3e} nm^-1")
print(f"fraction, 4 voids, summed disc share ln2 = {formula_few:.4f}")
print(f"  simulated = {sim_few:.4f}")
print(f"fraction, fixed count of {spot_count:.0f} voids = {fixed_count:.4f}")
print(f"blocked paths, equal speeds = {100*blocked_equal:.2f} percent")
print(f"blocked paths found, speeds 5 and 15 nm/s = {100*blocked_unequal:.2f} percent")
print(f"late births, J t_half = n: formula {formula_late:.4f}")
print(f"  simulated = {sim_late:.4f}")
print("Neglected effects, at the ideal half-time (ideal fraction 0.5):")
print(f"spot width = {spot_side:.0f} nm")
print(f"  scatter of fraction, periodic square = {scatter:.4f} (sim: {sim_scatter:.4f})")
print(f"start radius {start_radius:.0f} nm: fraction {x_start:.4f}")
print(f"  simulated = {sim_start:.4f}")
print(f"late births, J t_half = {100*late_share:.0f} percent of n: fraction {x_late:.4f}")
print(f"assumed activation energy of v = {activation:.1f} eV")
print(f"{temperature_error:.0f} K hotter: speed ratio {speed_ratio:.4f}")
print(f"  fraction = {x_warm:.4f}")
print(f"pairs {pair_gap:.0f} nm apart: fraction {x_pairs:.4f}")
print(f"  simulated = {sim_pairs:.4f}")
print(f"square array: fraction {x_array:.4f}")
print(f"SiO2 units in film = {units_cm2:.2e} cm^-2")
print(f"Si used by oxide removal = {removal_flux:.2e} cm^-2 s^-1")
print(f"O2 pressure = {pressure_torr:.0e} Torr, gas at {gas_temperature:.0f} K")
print(f"O2 arrival flux = {o2_flux:.2e} cm^-2 s^-1")
print(f"Si taken by O2 / Si used, at most = {100*oxygen_share:.2f} percent")
print("no test failed")
```

Printed output:

```
void density n = 1.0e+06 cm^-2
edge speed v = 10.0 nm/s
oxide thickness = 10.0 nm
anneal temperature = 1250 K
pi n v^2 = 3.1416e-06 s^-2
half-time = 469.7 s = 7.83 min
void radius at half-time = 4697 nm
time of fastest loss = 398.9 s (search: 398.9 s)
fraction at fastest loss = 0.6065
time to 1 percent oxide = 1211 s
mean life of a point = 500.0 s (sim: 502.0 s)
time (s), fraction by formula, simulated, standard error:
   187.9  0.8950  0.8959  0.0004
   328.8  0.7120  0.7139  0.0010
   469.7  0.5000  0.5028  0.0015
   610.6  0.3099  0.3129  0.0017
   751.5  0.1696  0.1718  0.0015
simulated slope of ln(-ln X) against ln t = 2.000
edge length per area at half-time = 1.476e-04 nm^-1
  simulated = 1.473e-04 nm^-1
fraction, 4 voids, summed disc share ln2 = 0.4671
  simulated = 0.4672
fraction, fixed count of 100 voids = 0.4988
blocked paths, equal speeds = 0.00 percent
blocked paths found, speeds 5 and 15 nm/s = 3.90 percent
late births, J t_half = n: formula 0.3969
  simulated = 0.4022
Neglected effects, at the ideal half-time (ideal fraction 0.5):
spot width = 100000 nm
  scatter of fraction, periodic square = 0.0377 (sim: 0.0370)
start radius 100 nm: fraction 0.4853
  simulated = 0.4867
late births, J t_half = 10 percent of n: fraction 0.4886
assumed activation energy of v = 3.0 eV
5 K hotter: speed ratio 1.1173
  fraction = 0.4209
pairs 1000 nm apart: fraction 0.6747
  simulated = 0.6765
square array: fraction 0.3068
SiO2 units in film = 2.21e+16 cm^-2
Si used by oxide removal = 3.25e+13 cm^-2 s^-1
O2 pressure = 1e-09 Torr, gas at 300 K
O2 arrival flux = 3.59e+11 cm^-2 s^-1
Si taken by O2 / Si used, at most = 1.10 percent
no test failed
```
